# Gauss-Chebyshev Quadrature for WKB Barrier Actions in Source-Drain Tunnelling: verification in Python

```python
# Result under test: the WKB barrier action S = integral of kappa dx between
# simple turning points a, b, kappa = sqrt(2 m (V - E)) / hbar, is given by
#   S_n = pi h/(n+1) * sum_k sin(th_k) kappa(c + h cos th_k), th_k = k pi/(n+1),
# c = (a+b)/2, h = (b-a)/2 (Gauss-Chebyshev, second kind). It is exact for a
# parabolic barrier at any n >= 1 and converges geometrically for analytic ones.
# Example: source-drain tunnelling through V = U - P cosh((x - x_top)/lam).
# Units: eV, nm; masses in units of the free electron mass.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import beta, expit

pi = np.pi
C0 = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # 2 m0/hbar^2 in 1/(eV nm^2)
KB = sc.k / sc.e                              # eV/K


def chebyshev_action(kappa, left, right, n):
    theta = pi * np.arange(1, n + 1) / (n + 1)
    half = (right - left) / 2
    x = (right + left) / 2 + half * np.cos(theta)
    return half * pi / (n + 1) * np.sum(np.sin(theta) * kappa(x))


# ---------- polynomial exactness and its limit ----------
for n in range(1, 7):
    for j in range(2 * n + 1):
        moment = beta((j + 1) / 2, 1.5) if j % 2 == 0 else 0.0
        rule = chebyshev_action(lambda t: np.sqrt(1 - t * t) * t**j, -1, 1, n)
        expected_error = -pi / 2**(2 * n + 1) if j == 2 * n else 0.0
        assert abs(rule - moment - expected_error) < 1e-13

# ---------- parabolic barrier: one node, against adaptive quadrature ----------
par_top, par_E, par_curv, par_m = 0.3, 0.1, 0.05, 0.19
par_half = np.sqrt(2 * (par_top - par_E) / par_curv)


def par_kappa(x):
    w = par_top - par_curv * x * x / 2 - par_E
    return np.sqrt(C0 * par_m * np.maximum(w, 0))


par_ref = quad(par_kappa, -par_half, par_half, epsabs=1e-11, limit=200)[0]
par_one = chebyshev_action(par_kappa, -par_half, par_half, 1)
par_hw = np.sqrt(2 * par_curv / (C0 * par_m))
assert abs(par_one / par_ref - 1) < 1e-8
assert abs(pi * (par_top - par_E) / par_hw / par_ref - 1) < 1e-8

# ---------- misplaced turning point, asymmetric barrier ----------
asym = lambda t: np.sqrt((1 - t * t) * np.exp(t))
step = 1e-6
slope = (chebyshev_action(asym, -1 + step, 1, 12)
         - chebyshev_action(asym, -1, 1, 12)) / step
alpha_asym = np.sqrt(2 * np.exp(-1))
assert abs(slope / (-pi * alpha_asym * np.sqrt(2) / (4 * 13)) - 1) < 1e-3

# ---------- vertical wall at one end: only algebraic convergence ----------
wall_error = (chebyshev_action(lambda t: np.sqrt(1 - t), -1, 1, 40)
              - 2 / 3 * 2**1.5)
assert abs(wall_error / (-np.sqrt(2) * pi**2 / (12 * 41**2)) - 1) < 0.02

# ---------- channel barrier ----------
L, lam, U, VD = 8.0, 2.0, 0.50, 0.50
m_t, m_l, gap, film = 0.19, 0.916, 1.12, 4.0   # rough silicon values, film nm
mu, temp, E0 = 0.05, 300.0, 0.10
eps_r, doping = 11.7, 1e20                      # doping in cm^-3


def barrier(length):
    c = length / lam
    A = (U + VD - U * np.exp(-c)) / (2 * np.sinh(c))
    B = (U * np.exp(c) - U - VD) / (2 * np.sinh(c))
    return 2 * np.sqrt(A * B), lam / 2 * np.log(B / A)


def band(x):
    return U - (U * np.sinh((L - x) / lam)
                + (U + VD) * np.sinh(x / lam)) / np.sinh(L / lam)


P, x_top = barrier(L)
V_top = U - P
grid = np.linspace(0, L, 801)
dx = grid[1] - grid[0]
bands = np.zeros((3, 801))
bands[0, 2:] = 1 / dx**2
bands[2, :-2] = 1 / dx**2
bands[1, :] = -2 / dx**2 - 1 / lam**2
bands[1, 0] = bands[1, -1] = 1.0
rhs = np.full(801, -U / lam**2)
rhs[0], rhs[-1] = 0.0, -VD
V_fd = solve_banded((1, 1), bands, rhs)
assert np.max(abs(V_fd - (U - P * np.cosh((grid - x_top) / lam)))) < 1e-5
assert np.max(abs(V_fd - band(grid))) < 1e-5

half = lam * np.arccosh((U - E0) / P)
a, b = x_top - half, x_top + half
assert abs(brentq(lambda x: band(x) - E0, 0, x_top) - a) < 1e-9
assert abs(brentq(lambda x: band(x) - E0, x_top, L) - b) < 1e-9
kappa = lambda x: np.sqrt(C0 * m_t * np.maximum(band(x) - E0, 0))

# high-precision reference and geometric rate
mp.mp.dps = 80
u0 = mp.acosh(mp.mpf(float((U - E0) / P)))
root = lambda u: mp.sqrt(abs(mp.cosh(u0) - mp.cosh(u)))
I_ref = mp.quad(root, [-u0, 0, u0])
S_ref = lam * np.sqrt(C0 * m_t * P) * float(I_ref)
S_adaptive = quad(kappa, a, b, epsabs=1e-11, limit=200)[0]
assert abs(S_adaptive / S_ref - 1) < 1e-7
t_star = 1 + 2j * pi / float(u0)
rho = abs(t_star + np.sqrt(t_star - 1) * np.sqrt(t_star + 1))


def scaled_error(n):
    total = mp.mpf(0)
    for k in range(1, n + 1):
        th = mp.pi * k / (n + 1)
        total += mp.sin(th) * root(u0 * mp.cos(th))
    err = abs(u0 * mp.pi / (n + 1) * total - I_ref)
    N = 2 * (n + 1)
    return float(err * mp.mpf(N)**1.5 * mp.mpf(float(rho))**N)


early = max(scaled_error(n) for n in range(6, 13))
late = max(scaled_error(n) for n in range(14, 21))
assert 0.5 < late / early < 2.0


def legendre(n):
    t, w = np.polynomial.legendre.leggauss(n)
    return half * np.sum(w * kappa(x_top + half * t))


def midpoint(n):
    return 2 * half / n * np.sum(kappa(a + 2 * half * (np.arange(n) + 0.5) / n))


leg_ratio = (legendre(20) - S_ref) / (legendre(40) - S_ref)
mid_ratio = (midpoint(100) - S_ref) / (midpoint(200) - S_ref)
assert 6.5 < leg_ratio < 9.0 and 2.5 < mid_ratio < 3.2

# turning-point error in the channel
shift, n_shift = 0.02, 4
slope_a = P * np.sinh(half / lam) / lam
pred_shift = (-pi * np.sqrt(C0 * m_t * slope_a * 2 * half)
              / (4 * (n_shift + 1)) * shift)
real_shift = (chebyshev_action(kappa, a + shift, b, n_shift)
              - chebyshev_action(kappa, a, b, n_shift))
assert abs(real_shift / pred_shift - 1) < 0.1


# ---------- action for energies below U + Pc, continued above the top ----------
def channel_action(E, mass=m_t, n=12, Pc=P, Eg=np.inf):
    ratio = (U - np.atleast_1d(E)) / Pc
    u = np.arccosh(ratio + 0j)
    th = pi * np.arange(1, n + 1) / (n + 1)
    depth = Pc * (ratio[:, None] - np.cosh(u[:, None] * np.cos(th))).real
    k = np.sqrt(C0 * mass * np.abs(depth * (1 - depth / Eg)))
    return (np.sign(ratio - 1) * lam * np.abs(u) * pi / (n + 1)
            * np.sum(np.sin(th) * k, axis=1))


hw = np.sqrt(2 * P / (C0 * m_t)) / lam
assert abs(channel_action(V_top - 1e-4)[0] / (pi * 1e-4 / hw) - 1) < 1e-3
cheb_E = V_top - 0.05 + 0.05 * np.cos(pi * (np.arange(14) + 0.5) / 14)
fit = np.polynomial.Chebyshev.fit(cheb_E, channel_action(cheb_E, n=20), 9)
assert abs(fit(V_top + 0.03) - channel_action(V_top + 0.03, n=20)[0]) < 1e-6


def transmission(S):
    return expit(-2 * S)


# ---------- wave equation psi'' = kappa2(x) psi by fourth-order steps ----------
def propagate(kappa2, start, end, y, p, steps):
    h = (end - start) / steps
    for i in range(steps):
        x = start + i * h
        q0, q1, q2 = kappa2(x), kappa2(x + h / 2), kappa2(x + h)
        k1, l1 = p, q0 * y
        k2, l2 = p + h / 2 * l1, q1 * (y + h / 2 * k1)
        k3, l3 = p + h / 2 * l2, q1 * (y + h / 2 * k2)
        k4, l4 = p + h * l3, q2 * (y + h * k3)
        y = y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        p = p + h / 6 * (l1 + 2 * l2 + 2 * l3 + l4)
    return y, p


# inverted parabola kappa2 = v - x^2 has 2S = pi v, below and above the top
v = np.array([1.0, 0.3, -0.5])
X = 12.0
kX = np.sqrt(X * X - v)
damp = X / (2 * kX**2)
y, p = propagate(lambda x: v - x * x, X, -X, kX**-0.5 + 0j,
                 (1j * kX - damp) * kX**-0.5, 12000)
incoming = np.sqrt(kX) / 2 * (y + (p - damp * y) / (1j * kX))
assert np.max(abs(1 / abs(incoming)**2 * (1 + np.exp(pi * v)) - 1)) < 1e-3


def wave_transmission(E):
    E = np.atleast_1d(E)
    kS, kD = np.sqrt(C0 * m_t * E), np.sqrt(C0 * m_t * (E + VD))
    y, p = propagate(lambda x: C0 * m_t * (band(x) - E), L, 0.0,
                     np.ones_like(E) + 0j, 1j * kD, 1600)
    inc, ref = (y + p / (1j * kS)) / 2, (y - p / (1j * kS)) / 2
    flux = kS * (abs(inc)**2 - abs(ref)**2) / kD
    assert np.max(abs(flux - 1)) < 1e-5
    return kD / (kS * abs(inc)**2)


# ---------- sheet current per width, two valleys and two spins ----------
# film normal and transport direction both along cube axes of the crystal
gl_t, gl_w = np.polynomial.legendre.leggauss(80)


def energy_grid(top):
    E = np.concatenate([top * (gl_t + 1) / 2, top + 0.15 * (gl_t + 1)])
    return E, np.concatenate([top * gl_w / 2, 0.15 * gl_w])


def modes(E, fermi, kT, m_y):
    dk = 0.02
    k = (np.arange(300) + 0.5) * dk
    e = E[:, None] + k**2 / (C0 * m_y)
    return dk / pi * np.sum(expit((fermi - e) / kT), axis=1)


def current(T=None, mass=m_t, m_y=m_t, fermi=mu, kelvin=temp, n=12,
            length=L, Eg=np.inf):
    Pc = barrier(length)[0]
    top = U - Pc
    E, w = energy_grid(top)
    if T is None:
        T = transmission(channel_action(E, mass, n, Pc, Eg))
    kT = KB * kelvin
    supply = modes(E, fermi, kT, m_y) - modes(E, fermi - VD, kT, m_y)
    part = 4 * sc.e**2 / sc.h * 1e9 * 1e3 * w * T * supply   # nA/um
    total = part.sum()
    return total, part[E < top].sum() / total, (part * E).sum() / total


E_all, _ = energy_grid(V_top)
kT = KB * temp
I_over = current(T=(E_all > V_top).astype(float))[0]
I_closed = (4 * sc.e**2 / sc.h * 1e12 * kT * np.exp((mu - V_top) / kT)
            * np.sqrt(C0 * m_t * kT / (4 * pi)) * (1 - np.exp(-VD / kT)))
assert abs(I_over / I_closed - 1) < 1e-3

I_wkb, share, mean_E = current()
I_n4 = current(n=4)[0]
I_wave = current(T=wave_transmission(E_all))[0]
I_gap = current(Eg=gap)[0]
well = pi**2 / (C0 * film**2)
d_sub = 3 * well / m_l
d_val = well * (1 / m_t - 1 / m_l)
I_sub = current(fermi=mu - d_sub)[0]
I_val = (current(fermi=mu - d_val, mass=m_t, m_y=m_l)[0]
         + current(fermi=mu - d_val, mass=m_l, m_y=m_t)[0])
F_S = P * np.sinh(x_top / lam) / lam
F_D = P * np.sinh((L - x_top) / lam) / lam
depl = eps_r * sc.epsilon_0 * (F_S + F_D) * 1e9 / (sc.e * doping * 1e6) * 1e9
I_long = current(length=L + depl)[0]
I_hot, share_hot, _ = current(kelvin=358.0)

print(f"Channel L = {L} nm, lam = {lam} nm, U = {U} eV, V_D = {VD} V")
print(f"Masses m_t = {m_t}, m_l = {m_l} m0; gap {gap} eV; film {film} nm")
print(f"Source Fermi level {mu} eV, T = {temp} K, kT = {kT:.5f} eV")
print(f"2 m0/hbar^2 = {C0:.4f} 1/(eV nm^2)")
print(f"P = {P:.5f} eV, x_top = {x_top:.4f} nm, V_top = {V_top:.5f} eV")
print(f"hbar omega at top = {hw:.5f} eV")
print(f"hbar omega/(2 pi k_B) = {hw / (2 * pi * KB):.1f} K")
print(f"Parabola test: one node {par_one:.8f}, adaptive {par_ref:.8f}")
print(f"Worked energy E = {E0} eV: a = {a:.4f}, b = {b:.4f} nm")
print(f"half-width h = {half:.5f} nm, depth at top {V_top - E0:.5f} eV")
for k in range(1, 4):
    th = k * pi / 4
    xk = x_top + half * np.cos(th)
    print(f"n=3 node {k}: x = {xk:.4f} nm, V-E = {band(xk) - E0:.5f} eV, "
          f"sin = {np.sin(th):.5f}, kappa = {kappa(xk):.5f} 1/nm")
print(f"Reference action S = {S_ref:.10f}")
for n in (1, 2, 3, 4, 6):
    Sn = chebyshev_action(kappa, a, b, n)
    print(f"n={n}: S_n = {Sn:.10f}, relative error {Sn / S_ref - 1:.2e}")
for n in (4, 8):
    print(f"n={n}: relative error Legendre {legendre(n) / S_ref - 1:.2e}, "
          f"midpoint {midpoint(n) / S_ref - 1:.2e}")
print(f"Error ratio on doubling n: Legendre 20-40 {leg_ratio:.2f}, "
      f"midpoint 100-200 {mid_ratio:.2f}")
print(f"rho = {rho:.3f}, rho^2 = {rho**2:.1f} per added node")
print(f"Scaled error envelope, n=14-20 over n=6-12: {late / early:.3f}")
print(f"Source turning point {shift} nm inward, n={n_shift}: "
      f"dS = {real_shift:.5f}, predicted {pred_shift:.5f}")
print(f"exp(-2S) = {np.exp(-2 * S_ref):.4e}, "
      f"1/(1+exp(2S)) = {transmission(S_ref):.4e}")
print(f"Wave-equation transmission at E: {wave_transmission(E0)[0]:.4e}")
print(f"Over-barrier classical current {I_over:.3f} nA/um")
print(f"WKB off current {I_wkb:.3f} nA/um, share below top {share:.4f}")
print(f"Mean energy of the current {mean_E:.4f} eV")
print(f"Current with n=4 over n=12, minus 1: {I_n4 / I_wkb - 1:.2e}")
print(f"Neglected: wave-equation current / WKB = {I_wave / I_wkb:.3f}")
print(f"Neglected: two-band dispersion factor for a direct gap {I_gap / I_wkb:.3f}")
print(f"Neglected: second subband at +{d_sub:.4f} eV adds {I_sub / I_wkb:.4f}")
print(f"Neglected: other valleys at +{d_val:.4f} eV add {I_val / I_wkb:.4f}")
print(f"Contact doping {doping:.0e} cm^-3, eps_r {eps_r}: depletion {depl:.3f} nm")
print(f"Neglected: that extra length gives current factor {I_long / I_wkb:.3f}")
print(f"At 358 K: current {I_hot:.3f} nA/um, share below top {share_hot:.4f}")
print(f"Peak field at drain {10 * F_D:.2f} MV/cm, at source {10 * F_S:.2f} MV/cm")
print(f"Band-to-band window V_top + qV_D - gap = {V_top + VD - gap:.3f} eV")
print("all assertions hold")
```

Running it gives:

```
Channel L = 8.0 nm, lam = 2.0 nm, U = 0.5 eV, V_D = 0.5 V
Masses m_t = 0.19, m_l = 0.916 m0; gap 1.12 eV; film 4.0 nm
Source Fermi level 0.05 eV, T = 300.0 K, kT = 0.02585 eV
2 m0/hbar^2 = 26.2468 1/(eV nm^2)
P = 0.18706 eV, x_top = 3.2787 nm, V_top = 0.31294 eV
hbar omega at top = 0.13695 eV
hbar omega/(2 pi k_B) = 252.9 K
Parabola test: one node 4.43705897, adaptive 4.43705897
Worked energy E = 0.1 eV: a = 0.4919, b = 6.0656 nm
half-width h = 2.78683 nm, depth at top 0.21294 eV
n=3 node 1: x = 5.2493 nm, V-E = 0.11456 eV, sin = 0.70711, kappa = 0.75584 1/nm
n=3 node 2: x = 3.2787 nm, V-E = 0.21294 eV, sin = 1.00000, kappa = 1.03050 1/nm
n=3 node 3: x = 1.3081 nm, V-E = 0.11456 eV, sin = 0.70711, kappa = 0.75584 1/nm
Reference action S = 4.5951650923
n=1: S_n = 4.5110618121, relative error -1.83e-02
n=2: S_n = 4.5946205687, relative error -1.18e-04
n=3: S_n = 4.5951638421, relative error -2.72e-07
n=4: S_n = 4.5951650874, relative error -1.05e-09
n=6: S_n = 4.5951650923, relative error -3.50e-14
n=4: relative error Legendre 6.47e-03, midpoint 3.87e-02
n=8: relative error Legendre 9.17e-04, midpoint 1.41e-02
Error ratio on doubling n: Legendre 20-40 7.73, midpoint 100-200 2.83
rho = 9.335, rho^2 = 87.1 per added node
Scaled error envelope, n=14-20 over n=6-12: 0.975
Source turning point 0.02 nm inward, n=4: dS = -0.00714, predicted -0.00696
exp(-2S) = 1.0202e-04, 1/(1+exp(2S)) = 1.0201e-04
Wave-equation transmission at E: 1.3908e-04
Over-barrier classical current 15.524 nA/um
WKB off current 90.963 nA/um, share below top 0.8777
Mean energy of the current 0.2106 eV
Current with n=4 over n=12, minus 1: 4.00e-09
Neglected: wave-equation current / WKB = 1.058
Neglected: two-band dispersion factor for a direct gap 1.419
Neglected: second subband at +0.0770 eV adds 0.0555
Neglected: other valleys at +0.0980 eV add 0.0593
Contact doping 1e+20 cm^-3, eps_r 11.7: depletion 4.675 nm
Neglected: that extra length gives current factor 0.002
At 358 K: current 314.852 nA/um, share below top 0.7527
Peak field at drain 4.91 MV/cm, at source 2.32 MV/cm
Band-to-band window V_top + qV_D - gap = -0.307 eV
all assertions hold
```
